# Canonical free energy of the Hubbard dimer through second order

## Question

Two electrons occupy two sites. The Hamiltonian is \(H=H_0+V\), with

\[
H_0=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right),\qquad
V=U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0 .
\]

The dimer is in the canonical ensemble at temperature \(T\), with \(k_B=1\) and \(\beta=1/T\). The electron number is fixed at two, but the spin projection is not, so every trace runs over six states. Write \(\langle\cdots\rangle_0\) for the average with weight \(e^{-\beta H_0}/Z_0\), and use \(x=2\beta t\), \(C=\cosh x\), \(S=\sinh x\). The free energy \(F=-T\ln Z\) is to be expanded in \(U\) at fixed \(T>0\), as \(F=F_0+F_1+F_2+O(U^3)\).

## (a) Express \(F_1\) and \(F_2\) through unperturbed averages of \(V\).

**Answer.** Define \(W(\tau)=e^{\tau H_0}e^{-\tau H}\), so that \(e^{-\beta H}=e^{-\beta H_0}W(\beta)\). Differentiation gives

\[
\frac{dW}{d\tau}=e^{\tau H_0}(H_0-H)e^{-\tau H}=-V(\tau)W(\tau),\qquad V(\tau)=e^{\tau H_0}Ve^{-\tau H_0}.
\]

With \(W(0)=1\), integrating and iterating once gives

\[
W(\beta)=1-\int_0^\beta d\tau\,V(\tau)+\int_0^\beta d\tau_1\int_0^{\tau_1}d\tau_2\,V(\tau_1)V(\tau_2)+O(U^3).
\]

Now take the average. Since \(e^{-\beta H_0}\) commutes with \(e^{\tau H_0}\), \(\langle V(\tau)\rangle_0=\langle V\rangle_0\), and the two-time average depends only on \(\tau=\tau_1-\tau_2\):

\[
g(\tau)=\langle V(\tau)V\rangle_0=\frac{1}{Z_0}\mathrm{Tr}\left[e^{-(\beta-\tau)H_0}Ve^{-\tau H_0}V\right].
\]

A given difference \(\tau\) occurs over a length \(\beta-\tau\) of the integration region. Cyclic invariance of the trace gives \(g(\beta-\tau)=g(\tau)\), so \(\beta-\tau\) may be replaced by its symmetric average \(\beta/2\):

\[
\frac{Z}{Z_0}=1-\beta\langle V\rangle_0+\frac{\beta}{2}\int_0^\beta d\tau\,g(\tau)+O(U^3).
\]

Using \(\ln(1+y)=y-y^2/2+\cdots\) and multiplying by \(-T\),

\[
F_1=\langle V\rangle_0,\qquad
F_2=-\frac12\int_0^\beta d\tau\,g(\tau)+\frac{\beta}{2}\langle V\rangle_0^2 .
\]

Both \(H_0\) and \(V\) conserve particle number, so these formulas hold within the two-electron space. Wick's theorem for independent thermal occupations is not used: fixing the total number correlates the occupations even at \(U=0\).

## (b) Find the unperturbed states and the matrix of \(V\) between them.

**Answer.** The orbitals \(b_\sigma=(c_{1\sigma}+c_{2\sigma})/\sqrt2\) and \(a_\sigma=(c_{1\sigma}-c_{2\sigma})/\sqrt2\) diagonalize the hopping:

\[
H_0=-t\sum_\sigma\left(b^\dagger_\sigma b_\sigma-a^\dagger_\sigma a_\sigma\right).
\]

Two electrons in \(b\) have energy \(-2t\), two in \(a\) have \(+2t\), and one in each gives energy zero. The last case contains four states, a triplet and an open-shell singlet.

Let \(|20\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle\) and \(|02\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle\), and define

\[
|I_\pm\rangle=\frac{|20\rangle\pm|02\rangle}{\sqrt2},\qquad
|K\rangle=\frac{c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}+c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}}{\sqrt2}|0\rangle .
\]

The states \(I_\pm\) have one doubly occupied site, and \(K\) has none. Hence \(V|I_\pm\rangle=U|I_\pm\rangle\) and \(V|K\rangle=0\). Multiplying out the orbital products gives

\[
|B\rangle=b^\dagger_\uparrow b^\dagger_\downarrow|0\rangle=\frac{|I_+\rangle+|K\rangle}{\sqrt2},\qquad
|A\rangle=a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle=\frac{|I_+\rangle-|K\rangle}{\sqrt2}.
\]

For the open-shell singlet, the terms with one electron on each site cancel:

\[
\frac{b^\dagger_\uparrow a^\dagger_\downarrow+a^\dagger_\uparrow b^\dagger_\downarrow}{\sqrt2}|0\rangle=|I_-\rangle .
\]

The triplet states have no doubly occupied site, by the Pauli principle for \(S_z=\pm1\) and by spin symmetry for \(S_z=0\). The nonzero matrix elements are therefore

\[
V_{BB}=V_{AA}=V_{AB}=V_{BA}=\frac U2,\qquad V_{I_-I_-}=U .
\]

In this basis \(V\) is diagonal within the fourfold level at zero energy, and that level does not couple to \(B\) or \(A\).

## (c) Evaluate \(F_0\) and \(F_1\).

**Answer.** The Boltzmann factors of \(B\) and \(A\) are \(e^x\) and \(e^{-x}\), and the four states at zero energy each have weight one. Thus

\[
Z_0=e^x+4+e^{-x}=4+2C,\qquad F_0=-T\ln(4+2C),
\]

\[
F_1=\frac{(U/2)(e^x+e^{-x})+U}{4+2C}=\frac U2\,\frac{1+C}{2+C}.
\]

The ratio \(F_1/U\) is the mean number of doubly occupied sites at \(U=0\). It falls from \(1/2\) at \(T=0\) to \(1/3\) at infinite temperature, where two of the six equally likely states have a doubly occupied site. Factorizing \(\langle n_{i\uparrow}n_{i\downarrow}\rangle_0\) into two mean occupations of \(1/2\) would give \(F_1=U/2\) at every temperature. The difference comes from fixing the total number while leaving the spin projection free, which correlates the up and down occupations. In the \(S_z=0\) sector alone, with one electron of each spin, \(Z_0=2+2C\) and the weighted sum of \(V\) is \(U(1+C)\), so \(F_1=U/2\) there; the two \(S_z=\pm1\) states add weight to \(Z_0\) without any double occupancy.

## (d) Evaluate \(F_2\).

**Answer.** Inserting the unperturbed states into \(g(\tau)\) gives

\[
\int_0^\beta d\tau\,g(\tau)=\frac1{Z_0}\sum_{nm}e^{-\beta E_n}|V_{nm}|^2\int_0^\beta d\tau\,e^{\tau(E_n-E_m)} .
\]

For diagonal elements the time integral is \(\beta\). Their contribution is

\[
\frac{\beta}{Z_0}\left[\frac{U^2}{4}(e^x+e^{-x})+U^2\right]
=\frac{\beta U^2(2+C)/2}{2(2+C)}=\frac{\beta U^2}{4}.
\]

For \(n=B,\ m=A\), \(E_n-E_m=-4t\). Since \(4\beta t=2x\),

\[
e^x\int_0^\beta d\tau\,e^{-4t\tau}=\frac{e^x(1-e^{-2x})}{4t}=\frac{S}{2t}.
\]

The reverse pair gives \(e^{-x}(e^{2x}-1)/(4t)=S/(2t)\) as well. With \(|V_{AB}|^2=U^2/4\), the two together contribute

\[
\frac1{Z_0}\,\frac{U^2}{4}\,\frac St=\frac{U^2}{8t}\,\frac{S}{2+C}.
\]

Substitution into the result of (a), with \(\langle V\rangle_0=F_1\), yields

\[
F_2=-\frac{\beta U^2}{8}-\frac{U^2}{16t}\frac{S}{2+C}+\frac{\beta U^2}{8}\frac{(1+C)^2}{(2+C)^2}.
\]

Because \((2+C)^2-(1+C)^2=3+2C\), this becomes

\[
F_2=-\frac{U^2}{16t}\,\frac{S}{2+C}-\frac{\beta U^2}{8}\,\frac{3+2C}{(2+C)^2}.
\]

Both terms are negative.

## (e) Interpret the two terms of \(F_2\) using the perturbed energy levels.

**Answer.** Let a level have energy \(E_n+E_n^{(1)}+E_n^{(2)}+\cdots\). Expanding its Boltzmann factor through second order gives

\[
\frac Z{Z_0}=1-\beta\langle E^{(1)}\rangle_0-\beta\langle E^{(2)}\rangle_0+\frac{\beta^2}{2}\langle(E^{(1)})^2\rangle_0+\cdots .
\]

Taking the logarithm subtracts \(\beta^2\langle E^{(1)}\rangle_0^2/2\), so

\[
F_2=\langle E^{(2)}\rangle_0-\frac\beta2\left[\langle(E^{(1)})^2\rangle_0-\langle E^{(1)}\rangle_0^2\right].
\]

The first-order shifts are \(U/2\) for \(B\) and \(A\), \(U\) for \(I_-\), and zero for the triplet. The second-order shifts are

\[
E_B^{(2)}=\frac{(U/2)^2}{-2t-2t}=-\frac{U^2}{16t},\qquad E_A^{(2)}=+\frac{U^2}{16t},
\]

and zero for the other states. Their thermal mean is \(-(U^2/16t)(e^x-e^{-x})/Z_0\), which is the first term of \(F_2\).

The second term is \(-\beta/2\) times the variance of the first-order shifts. Levels whose first-order shift lies below the mean shift \(F_1\) gain population and those above it lose population; for \(U>0\) the unshifted triplet gains and the other three levels lose. This response lowers the free energy. Averaging second-order energies with fixed populations omits it.

## (f) Find the exact partition function and confirm the expansion.

**Answer.** The triplet has energy zero. The state \(I_-\) is an exact eigenstate with energy \(U\), because \(H_0|I_-\rangle=0\). In the remaining space, \(|I_+\rangle=(|B\rangle+|A\rangle)/\sqrt2\) and \(|K\rangle=(|B\rangle-|A\rangle)/\sqrt2\), so \(\langle I_+|H_0|K\rangle=(-2t-2t)/2=-2t\), while the diagonal elements of \(H_0\) vanish. The Hamiltonian matrix in the order \((I_+,K)\) is

\[
\begin{pmatrix}U&-2t\\-2t&0\end{pmatrix},\qquad
E_\pm=\frac U2\pm R,\qquad R=\sqrt{4t^2+\frac{U^2}{4}} .
\]

Consequently

\[
Z=3+e^{-\beta U}+2e^{-\beta U/2}\cosh(\beta R).
\]

Set \(u=\beta U\). Then \(\beta R=\sqrt{x^2+u^2/4}=x+u^2/(8x)+O(u^4)\), and hence \(\cosh(\beta R)=C+u^2S/(8x)+O(u^4)\). Also \(e^{-u/2}=1-u/2+u^2/8+\cdots\). Collecting powers,

\[
Z=(4+2C)-u(1+C)+u^2\left[\frac12+\frac C4+\frac S{4x}\right]+O(u^3).
\]

Division by \(Z_0=2(2+C)\) and use of the logarithm give the second-order term

\[
F_2=-T\frac{u^2}{8}\left[1+\frac{S}{x(2+C)}-\frac{(1+C)^2}{(2+C)^2}\right].
\]

With \(Tu^2=\beta U^2\) and \(x=2\beta t\), this is the result of (d). The term linear in \(u\) reproduces \(F_1\).

## (g) Check the zero-temperature limit. Is the thermal part equally accurate?

**Answer.** As \(T\to0\), \(x\to\infty\). Then \(F_0\to-2t\), \(F_1\to U/2\), and \(S/(2+C)\to1\). The variance term vanishes as \(\beta e^{-2\beta t}\), because the populations concentrate in one nondegenerate level. Therefore

\[
F_0+F_1+F_2\longrightarrow-2t+\frac U2-\frac{U^2}{16t}.
\]

The exact ground energy is \(E_-\). Expanding its square root for \(|U|<4t\),

\[
E_-=\frac U2-2t\sqrt{1+\frac{U^2}{16t^2}}
=-2t+\frac U2-\frac{U^2}{16t}+\frac{U^4}{1024t^3}+\cdots .
\]

The limit is correct through \(U^2\), and the leading remainder is quartic.

At strong coupling the truncation fails. The exact energy can be written as \(E_-=-4t^2/(U/2+R)\), which tends to \(-4t^2/U\). The second-order energy equals \(-t-(U-4t)^2/(16t)\), which tends to minus infinity.

The thermal part \(F(T)-F(0)\) needs a separate check. To leading order in \(e^{-x}\),

\[
\frac{1+C}{2+C}\simeq1-2e^{-x},\quad
\frac S{2+C}\simeq1-4e^{-x},\quad
\frac{3+2C}{(2+C)^2}\simeq4e^{-x}.
\]

Together with \(F_0\simeq-2t-4Te^{-x}\), these give the second-order thermal part

\[
-e^{-2t/T}\left[4T+U-\frac{U^2}{4t}+\frac{U^2}{2T}\right].
\]

For \(U>0\) and \(T\ll\Delta\), with \(\Delta\) the singlet–triplet gap, the exact thermal part comes from the triplet at energy zero and from \(I_-\) at energy \(U\):

\[
F(T)-E_-\simeq-Te^{-\Delta/T}\left(3+e^{-U/T}\right),\qquad \Delta=-E_-=R-\frac U2 .
\]

The triplet dominates when \(T\ll U\). With \(\Delta=2t-U/2+U^2/(16t)+\cdots\) and \(u=U/T\), this is \(-Te^{-2t/T}\left(3e^{u/2}+e^{-u/2}\right)e^{-U^2/(16tT)}\). Since \(3e^{u/2}+e^{-u/2}=4+u+u^2/2+u^3/24+\cdots\), keeping terms through \(U^2\) reproduces the bracket above. Perturbation theory thus keeps \(2t\) in the exponent and replaces exponentials in \(u/2\) by a quadratic polynomial, whose first omitted term is \(u^3/24\); the product of the linear term \(u\) with the factor \(e^{-U^2/(16tT)}\) adds \(-u^3T/(16t)\), so the full cubic coefficient is \(1/24-T/(16t)\). For \(U\ll t\) this small part is therefore relatively accurate while \(U/T\) is of order one or smaller, and it fails when \(U/T\) is large. The limit of the total free energy is unaffected, since both thermal parts vanish.

## (h) Check the high-temperature limit through order \(\beta^2\).

**Answer.** Let \(m_k=\mathrm{Tr}\,H^k/6\). Expanding \(\ln\mathrm{Tr}\,e^{-\beta H}\) gives

\[
F=-T\ln6+m_1-\frac\beta2(m_2-m_1^2)+\frac{\beta^2}{6}(m_3-3m_1m_2+2m_1^3)+O(\beta^3).
\]

The matrix elements in (b) give \(\mathrm{Tr}H_0=\mathrm{Tr}H_0^3=0\), \(\mathrm{Tr}H_0^2=8t^2\), \(\mathrm{Tr}V=2U\) and \(\mathrm{Tr}H_0V=0\). Since \(V^2=UV\), also \(\mathrm{Tr}V^2=2U^2\), \(\mathrm{Tr}V^3=2U^3\) and \(\mathrm{Tr}H_0V^2=0\). Finally, \(3\,\mathrm{Tr}H_0^2V=3\cdot4t^2(U/2+U/2)=12t^2U\). Hence

\[
m_1=\frac U3,\qquad m_2=\frac{4t^2+U^2}{3},\qquad m_3=2t^2U+\frac{U^3}{3},
\]

and the exact expansion is

\[
F=-T\ln6+\frac U3-\beta\left(\frac{2t^2}{3}+\frac{U^2}{9}\right)
+\beta^2\left(\frac{Ut^2}{9}+\frac{U^3}{81}\right)+O(\beta^3).
\]

Now expand the perturbative result at small \(x\). From \(4+2C=6+x^2+O(x^4)\),

\[
F_0=-T\ln6-\frac{Tx^2}{6}+O(\beta^3)=-T\ln6-\frac{2\beta t^2}{3}+O(\beta^3),
\]

\[
F_1=\frac U3\,\frac{1+x^2/4}{1+x^2/6}+O(\beta^4)=\frac U3+\frac{\beta^2Ut^2}{9}+O(\beta^4).
\]

In \(F_2\), \(S\to x\) and \(C\to1\), so

\[
F_2=-\frac{\beta U^2}{24}-\frac{5\beta U^2}{72}+O(\beta^3)=-\frac{\beta U^2}{9}+O(\beta^3).
\]

All terms agree through order \(\beta\). At order \(\beta^2\) the missing term is \(\beta^2U^3/81\), which is third order in \(U\). Without the variance term, the coefficient of \(\beta U^2\) would be \(-1/24\) instead of \(-1/9\).

## (i) Evaluate the result for \(U=t\) and assess its accuracy.

**Answer.** All energies and temperatures are in units of \(t\). At \(T=1\), \(x=2\), \(C=3.7622\), \(S=3.6269\) and \(Z_0=11.5244\). Then

\[
F_0=-\ln(11.5244)=-2.4445,\qquad
F_1=\frac12\,\frac{4.7622}{5.7622}=0.4132,
\]

\[
F_2=-\frac1{16}\,\frac{3.6269}{5.7622}-\frac18\,\frac{10.5244}{(5.7622)^2}
=-0.0393-0.0396=-0.0790 .
\]

The last sum uses unrounded terms. The total is \(-2.1102\), against the exact value \(-2.1055\) for this model. The error is 0.0047, about 0.2% of the magnitude of \(F\) and 6% of that of \(F_2\). The two parts of \(F_2\) are nearly equal here, and dropping the variance part would raise the magnitude of the error to about 0.035.

| \(T\) | Through \(U^2\) | Exact \(F\) | Exact minus second order |
|---:|---:|---:|---:|
| 0.1 | −1.56250 | −1.56155 | 0.00095 |
| 0.2 | −1.56268 | −1.56180 | 0.00089 |
| 0.5 | −1.62753 | −1.62631 | 0.00122 |
| 1 | −2.11020 | −2.10551 | 0.00469 |
| 2 | −3.60844 | −3.60590 | 0.00254 |
| 10 | −17.66089 | −17.66077 | 0.00012 |

The error at \(T=0.1\) is essentially the ground-state remainder, 0.00095; its leading estimate is \(1/1024=0.00098\). The slight decrease at \(T=0.2\) follows from the thermal parts: the exact one is about \(-0.00024\), the second-order one about \(-0.00018\), and their difference partly cancels the positive ground-state error. Among the tabulated temperatures the error is largest at \(T=1\).

At \(T=0.1\) the thermal part is \(-1.27\times10^{-8}\) in second order and \(-4.96\times10^{-8}\) exactly. The approximation recovers only about a quarter of it, consistent with \(U/T=10\) lying outside the condition found in (g). The total free energy hides this failure because the thermal part is so small.

At \(T=10\) the error is \(1.25\times10^{-4}\), close to the predicted \(U^3/(81T^2)=1.23\times10^{-4}\). At \(T=1\), reducing \(U\) from 0.02 to 0.01 reduces the error by a factor of 8.04, as expected for a leading cubic error. The numerical output gives further digits and intermediate values.

## Computed values

```
Energies and temperatures in units of t, k_B = 1
hopping t: 1.0 t
repulsion U: 1.0 t
exact levels (t): -1.561553 0.000000 0.000000 0.000000 1.000000 2.561553
Detailed case T = 1 t
x = 2t/T: 2.0 (no unit)
C = cosh x: 3.762196 (no unit)
S = sinh x: 3.626860 (no unit)
Z0: 11.524391 (no unit)
population of b^2: 0.641167 (no unit)
population of the four states at 0, together: 0.347090 (no unit)
population of a^2: 0.011743 (no unit)
F0: -2.444466 t
F1: 0.413228 t
F2, mean of second-order energies: -0.039339 t
F2, variance part: -0.039622 t
F2, total: -0.078960 t
F0+F1+F2: -2.110199 t
exact F: -2.105509 t
exact minus second-order sum: 0.004690 t
error ratio for U = 0.02 t and 0.01 t: 8.0371 (no unit)
Table, all in t: T, F0, F0+F1, F0+F1+F2, exact F, exact - sum
  0.1    -2.000000    -1.500000    -1.562500    -1.561553     0.000947
  0.2    -2.000036    -1.500082    -1.562684    -1.561797     0.000887
  0.5    -2.035508    -1.552568    -1.627533    -1.626312     0.001221
  1.0    -2.444466    -2.031238    -2.110199    -2.105509     0.004690
  2.0    -3.916288    -3.557408    -3.608440    -3.605900     0.002540
  5.0    -9.092124    -8.754406    -8.776332    -8.775840     0.000492
 10.0   -17.984261   -17.649820   -17.660895   -17.660770     0.000125
Zero-temperature limit
ground energy through U^2: -1.562500 t
exact ground energy: -1.561553 t
difference, exact minus second order: 0.000947 t
leading remainder U^4/(1024 t^3): 0.000977 t
exact singlet-triplet gap: 1.561553 t
thermal part at T = 0.1 t, second order: -1.2676e-08 t
thermal part at T = 0.1 t, exact: -4.9590e-08 t
their ratio: 0.2556 (no unit)
High-temperature limit at T = 10 t
-T ln 6 + U/3 - (2t^2/3 + U^2/9)/T: -17.662039 t
exact F: -17.660770 t
exact minus second-order sum: 1.2489e-04 t
predicted U^3/(81 T^2): 1.2346e-04 t
```
